# The BRST charge and cohomology of the free photon field, part 1

(Sections cited here and not found follow in the later parts.)

## The BRST charge of the photon field and its one-particle cohomology

### Definitions and conventions

Hartree atomic units are used: $\hbar=e=m_e=4\pi\varepsilon_0=1$. The letter $c$ is needed for the ghost field, so the speed of light is written $c_0=1/\alpha=137.036$. Coordinates are $x^\mu=(x^0,\mathbf x)$ with $x^0=c_0t$, all four measured in bohr, and the metric is $g_{\mu\nu}=\mathrm{diag}(+,-,-,-)$. A dot means $\partial_0=\partial/\partial x^0$, Latin indices run over 1, 2, 3 and are summed when repeated, and $\Box=\partial^\mu\partial_\mu=\partial_0^2-\nabla^2$.

With $4\pi\varepsilon_0=1$ the action of the field and a current is the Gaussian one, $S=\int dt\,d^3x\,[-F_G^2/16\pi-j_G\cdot A_G/c_0]$ with $j_G^\mu=(c_0\rho,\mathbf j_G)$. Put $dt=dx^0/c_0$, $A_G=\sqrt{4\pi c_0}\,A$ and $j_G^\mu=c_0j^\mu$. The first term becomes $-\tfrac14F^2$, and the second acquires the factor $\sqrt{4\pi c_0}/c_0=\sqrt{4\pi\alpha}$:

$$S=\int d^4x\,\Big[-\tfrac14F_{\mu\nu}F^{\mu\nu}-g\,j^\mu A_\mu\Big],\qquad F_{\mu\nu}=\partial_\mu A_\nu-\partial_\nu A_\mu,\qquad g=\sqrt{4\pi\alpha}=0.302822 .\tag{1}$$

In this form $x^0$ plays the part of time. The Hamiltonian $H$ below generates translations in $x^0$, so $\dot\phi=i[H,\phi]$, its eigenvalues are in inverse bohr, and the energy in hartree is $c_0H$.

Three fields are added to $A_\mu$: a real scalar $B$, the Nakanishi-Lautrup field, and two scalars $c$ and $\bar c$, the ghost and antighost. The ghosts are Grassmann odd (they anticommute with each other and with themselves as classical fields) and each is Hermitian, $c^\dagger=c$, $\bar c^\dagger=\bar c$. The bar does not denote conjugation; $c$ and $\bar c$ are independent. The source-free Lagrangian density, for any real gauge parameter $\xi$, is

$$\mathcal L=-\tfrac14F_{\mu\nu}F^{\mu\nu}-\partial^\mu B\,A_\mu+\tfrac{\xi}{2}B^2-i\,\partial^\mu\bar c\,\partial_\mu c .\tag{2}$$

The factor $i$ makes the last term Hermitian, because $(\partial\bar c\,\partial c)^\dagger=\partial c\,\partial\bar c=-\partial\bar c\,\partial c$. The ghost number is a grading that assigns $+1$ to $c$, $-1$ to $\bar c$ and $0$ to $A_\mu$ and $B$. The fields live in a periodic box of volume $V$. The bracket $[X,Y\}$ is the anticommutator when both entries are odd and the commutator otherwise.

### The BRST transformation

Define an operation $s$ on the fields by

$$sA_\mu=\partial_\mu c,\qquad s\bar c=iB,\qquad sc=0,\qquad sB=0,\tag{3}$$

let it commute with $\partial_\mu$, and extend it to products by the graded rule $s(XY)=(sX)Y\pm X\,sY$, with the minus sign when $X$ is odd. The rule comes from writing the variation as $\delta\phi=\lambda\,s\phi$ with a constant odd parameter $\lambda$, which must be carried to the left past $X$. On $A_\mu$ the variation is a gauge transformation with parameter $\lambda c$.

Applying (3) twice gives $s^2A_\mu=\partial_\mu sc=0$ and $s^2\bar c=i\,sB=0$. On a product, $s^2(XY)=(s^2X)Y\mp sX\,sY\pm sX\,sY+X\,s^2Y$, because $sX$ has the parity opposite to $X$; the cross terms cancel, so $s^2=0$ on every polynomial in the fields. No field equation has been used.

The Lagrangian density is invariant term by term or in pairs. One has $sF_{\mu\nu}=\partial_\mu\partial_\nu c-\partial_\nu\partial_\mu c=0$ and $sB^2=0$, and

$$s(-\partial^\mu B\,A_\mu)=-\partial^\mu B\,\partial_\mu c,\qquad s(-i\partial^\mu\bar c\,\partial_\mu c)=-i\,(i\partial^\mu B)\,\partial_\mu c=+\partial^\mu B\,\partial_\mu c,\tag{4}$$

so that $s\mathcal L=0$ with no surface term. This is not an accident of coefficients. With $\mathcal G=\partial\cdot A+\xi B/2$, for which $s\mathcal G=\Box c$, the graded rule gives

$$-i\,s(\bar c\,\mathcal G)=-i\,(iB\,\mathcal G-\bar c\,\Box c)=B\,\partial\cdot A+\tfrac\xi2B^2+i\bar c\,\Box c .\tag{5}$$

Subtracting $\partial^\mu(BA_\mu+i\bar c\,\partial_\mu c)=\partial^\mu B\,A_\mu+B\,\partial\cdot A+i\partial^\mu\bar c\,\partial_\mu c+i\bar c\,\Box c$ from (5) leaves exactly the last three terms of (2). Everything added to the Maxwell term is therefore $s$ of something, up to a divergence, and $\xi$ enters only there.

### Field equations

Varying $A_\nu$ in (2) gives $-F^{\mu\nu}\partial_\mu\delta A_\nu-\partial^\nu B\,\delta A_\nu$, and varying $B$ gives $-\partial^\mu\delta B\,A_\mu+\xi B\,\delta B$. Varying $\bar c$ gives $-i\partial^\mu\delta\bar c\,\partial_\mu c$ and varying $c$ gives $-i\partial^\mu\bar c\,\partial_\mu\delta c$. One integration by parts in each case yields

$$\partial_\mu F^{\mu\nu}=\partial^\nu B,\qquad \partial\cdot A=-\xi B,\qquad \Box c=\Box\bar c=0 .\tag{6}$$

The divergence of the first equation vanishes on the left because $F^{\mu\nu}$ is antisymmetric. Writing $\partial_\mu F^{\mu\nu}=\Box A^\nu-\partial^\nu\,\partial\cdot A$ and inserting the second equation gives the other consequence:

$$\Box B=0,\qquad \Box A_\mu=(1-\xi)\,\partial_\mu B .\tag{7}$$

Conversely, the second of (7) together with $\partial\cdot A=-\xi B$ returns the first of (6), since $(1-\xi)\partial^\nu B+\xi\partial^\nu B=\partial^\nu B$.

For $\xi\neq0$ one may solve $B=-\partial\cdot A/\xi$ and substitute it in (2); after an integration by parts the $B$ terms become the familiar $-(\partial\cdot A)^2/2\xi$. The price is seen in (3): now $s\bar c=-i\,\partial\cdot A/\xi$ and $s^2\bar c=-i\,\Box c/\xi$, which vanishes only on the ghost equation of motion. Keeping $B$ makes $s$ nilpotent identically, makes $s$ independent of $\xi$, and keeps the Landau gauge $\xi=0$ regular: there $B$ is a Lagrange multiplier for $\partial\cdot A=0$.

### The Noether current and the charge

Let the parameter depend on position, $\delta\phi=\lambda(x)\,s\phi$. Then $\delta F_{\mu\nu}=\partial_\mu\lambda\,\partial_\nu c-\partial_\nu\lambda\,\partial_\mu c$, so $\delta(-\tfrac14F^2)=-\tfrac12F^{\mu\nu}\delta F_{\mu\nu}=-\partial_\mu\lambda\,F^{\mu\nu}\partial_\nu c$. The ghost term varies into $-i\,\partial^\mu(i\lambda B)\,\partial_\mu c=\partial^\mu\lambda\,B\,\partial_\mu c+\lambda\,\partial^\mu B\,\partial_\mu c$, whose last piece cancels the variation $-\lambda\,\partial^\mu B\,\partial_\mu c$ of the second term of (2). Hence

$$\delta\mathcal L=\partial_\mu\lambda\,J_N^\mu,\qquad J_N^\mu=-F^{\mu\nu}\partial_\nu c+B\,\partial^\mu c .\tag{8}$$

On solutions the action is stationary for every $\lambda(x)$ of compact support, which gives $\partial_\mu J_N^\mu=0$. To simplify the current write $-F^{\mu\nu}\partial_\nu c=-\partial_\nu(F^{\mu\nu}c)+c\,\partial_\nu F^{\mu\nu}$ and use $\partial_\nu F^{\mu\nu}=-\partial_\nu F^{\nu\mu}=-\partial^\mu B$ from (6):

$$J_N^\mu=B\,\partial^\mu c-c\,\partial^\mu B-\partial_\nu(F^{\mu\nu}c).\tag{9}$$

For $\mu=0$ the last term is the spatial divergence $\partial_j(F^{0j}c)$, which integrates to zero in the periodic box. The BRST charge is

$$Q=\int d^3x\,\big(B\,\dot c-c\,\dot B\big).\tag{10}$$

It is odd and has ghost number $+1$. Its conservation is direct: $\dot Q=\int(B\,\ddot c-c\,\ddot B)=\int(B\nabla^2c-c\nabla^2B)=0$, by (6), (7) and two integrations by parts.

### Canonical structure and nilpotency

Separate time and space in (2), using $F_{\mu\nu}F^{\mu\nu}=-2F_{0j}F_{0j}+F_{jl}F_{jl}$ and $\partial^j=-\partial_j$:

$$\mathcal L=\tfrac12F_{0j}F_{0j}-\tfrac14F_{jl}F_{jl}-\dot BA_0+\partial_jB\,A_j+\tfrac\xi2B^2-i\dot{\bar c}\,\dot c+i\,\partial_j\bar c\,\partial_jc .\tag{11}$$

Here $A_j$ carries a lower index, $A_j=-A^j$. The momentum conjugate to $A_j$ is $\pi^j=F_{0j}=\dot A_j-\partial_jA_0$. The velocity $\dot A_0$ does not occur, and $\partial\mathcal L/\partial\dot B=-A_0$: the field $A_0$ is not a coordinate but minus the momentum of $B$. The bosonic phase space consists of the four pairs $(A_j,\pi^j)$ and $(B,-A_0)$, with no constraint, and the non-zero equal-time commutators are

$$[A_j(\mathbf x),\pi^l(\mathbf y)]=i\delta_{jl}\,\delta^3(\mathbf x-\mathbf y),\qquad [A_0(\mathbf x),B(\mathbf y)]=i\,\delta^3(\mathbf x-\mathbf y),\tag{12}$$

the second being $[B,-A_0]=i\delta^3$ with the entries exchanged. In the Legendre transform the term $(-A_0)\dot B$ cancels against the same term in $\mathcal L$, and $\pi^j\dot A_j=\pi^j\pi^j+\pi^j\partial_jA_0$. The ghost part has the form kinetic minus potential with a kinetic term quadratic in velocities, so its Hamiltonian is their sum:

$$\mathcal H=\tfrac12\pi^j\pi^j+\pi^j\partial_jA_0+\tfrac14F_{jl}F_{jl}-\partial_jB\,A_j-\tfrac\xi2B^2-i\dot{\bar c}\,\dot c-i\,\partial_j\bar c\,\partial_jc .\tag{13}$$

From (12) and (13), $\dot B=i\int d^3x\,\pi^j\partial_j[A_0(\mathbf x),B(\mathbf y)]=-\int d^3x\,\pi^j\partial_j\delta^3(\mathbf x-\mathbf y)$, that is

$$\dot B=\partial_j\pi^j ,\tag{14}$$

which is the $\nu=0$ component of (6), since $F^{j0}=F_{0j}=\pi^j$. The velocity of $B$ measures the violation of Gauss's law.

The signs of the ghost anticommutators depend on conventions for odd derivatives if they are taken from momenta. They can be fixed without any such convention. By (11) the momentum of $c$ is proportional to $\dot{\bar c}$ and that of $\bar c$ to $\dot c$, so only $\{c,\dot{\bar c}\}$ and $\{\bar c,\dot c\}$ are non-zero, and the Heisenberg equation must return $\dot c$ and $\dot{\bar c}$. With the identity $[XY,Z]=X\{Y,Z\}-\{X,Z\}Y$,

$$i[H,c(\mathbf y)]=\int d^3x\,[\dot{\bar c}\dot c,c(\mathbf y)]=-\int d^3x\,\{\dot{\bar c}(\mathbf x),c(\mathbf y)\}\,\dot c(\mathbf x),\qquad i[H,\bar c(\mathbf y)]=\int d^3x\,\dot{\bar c}(\mathbf x)\{\dot c(\mathbf x),\bar c(\mathbf y)\},$$

and therefore

$$\{\bar c(\mathbf x),\dot c(\mathbf y)\}=\delta^3(\mathbf x-\mathbf y),\qquad\{c(\mathbf x),\dot{\bar c}(\mathbf y)\}=-\delta^3(\mathbf x-\mathbf y).\tag{15}$$

As a check, $i[H,\dot c(\mathbf y)]=\int[\partial_j\bar c\,\partial_jc,\dot c(\mathbf y)]=-\int\partial_j\delta^3(\mathbf x-\mathbf y)\,\partial_jc=\nabla^2c$, which is $\Box c=0$.

In canonical variables $Q=\int d^3x\,(B\dot c-c\,\partial_j\pi^j)$. All four factors are Hermitian and the bosonic ones commute with the ghosts, so $Q^\dagger=Q$. Its brackets follow from (12) and (15):

$$[iQ,A_0(\mathbf y)]=i\int d^3x\,[B(\mathbf x),A_0(\mathbf y)]\,\dot c=i(-i)\,\dot c=\partial_0c,$$

$$[iQ,A_l(\mathbf y)]=-i\int d^3x\,c\,\partial_j[\pi^j(\mathbf x),A_l(\mathbf y)]=-\int d^3x\,c\,\partial_l\delta^3(\mathbf x-\mathbf y)=\partial_lc,$$

$$\{iQ,\bar c(\mathbf y)\}=i\int d^3x\,B\,\{\dot c(\mathbf x),\bar c(\mathbf y)\}=iB,\qquad\{iQ,\dot{\bar c}(\mathbf y)\}=-i\int d^3x\,\partial_j\pi^j\,\{c,\dot{\bar c}(\mathbf y)\}=i\dot B .$$

The brackets with $B$, $\pi^j$, $c$ and $\dot c$ vanish because $Q$ contains none of their conjugates $A_0$, $A_j$, $\dot{\bar c}$, $\bar c$. Thus

$$[iQ,\phi\}=s\phi\tag{16}$$

for every canonical variable. For the square, write $Q=\sum_a\beta_a\gamma_a$, where $a$ runs over the points of space and the two terms, $\beta_a$ is $B$ or $-\partial_j\pi^j$, and $\gamma_a$ is $\dot c$ or $c$. Then

$$2Q^2=\{Q,Q\}=\sum_{a,b}\big(\beta_a\beta_b\gamma_a\gamma_b+\beta_b\beta_a\gamma_b\gamma_a\big)=\sum_{a,b}\big(\beta_a\beta_b\{\gamma_a,\gamma_b\}-[\beta_a,\beta_b]\,\gamma_b\gamma_a\big)=0,\tag{17}$$

because $c$ and $\dot c$ anticommute among themselves by (15), and $B$ and $\pi^j$ commute among themselves by (12). No ordering problem arises, since no two factors in $Q$ are conjugate.

A Hermitian operator with $Q^2=0$ obeys $\langle Q\psi|Q\psi\rangle=\langle\psi|Q^2|\psi\rangle=0$. With a positive inner product this would force $Q=0$, which (16) forbids. The state space therefore has an indefinite inner product, and "Hermitian" refers to it throughout.

Coupling to matter changes little. For a Dirac field of charge $q$, with $D_\mu=\partial_\mu+igqA_\mu$ and $j^\mu=q\bar\psi\gamma^\mu\psi$, the first of (6) becomes $\partial_\mu F^{\mu\nu}=\partial^\nu B+gj^\nu$. Current conservation keeps $\Box B=0$, the ghosts stay free, and (10) stays conserved, with $\dot B=\partial_j\pi^j-gj^0$. Using $[j^0(\mathbf x),\psi(\mathbf y)]=-q\psi\,\delta^3$ and $c\psi=-\psi c$, one finds $\{iQ,\psi\}=ig\int c\,[j^0,\psi]=-igq\,c\psi$, a gauge transformation with parameter $c$. The proof (17) needs in addition only $[j^0(\mathbf x),j^0(\mathbf y)]=0$ at equal times, and $s^2\psi\propto c^2\psi=0$. The rest of this section concerns the free photon and ghost fields, which at tree level are the in and out fields of the coupled theory.

### Mode expansion for arbitrary $\xi$

For a wave vector $\mathbf k\neq0$ put $\kappa=|\mathbf k|=\omega/c_0$, $\mathbf n=\mathbf k/\kappa$, and

$$k^\mu=\kappa(1,\mathbf n),\qquad\bar k^\mu=\kappa(1,-\mathbf n),\qquad\epsilon^{\mu}_\lambda=(0,\boldsymbol\epsilon_\lambda),\qquad u=e^{-ik\cdot x},\qquad N=(2\kappa V)^{-1/2},\tag{18}$$

where $\boldsymbol\epsilon_1,\boldsymbol\epsilon_2,\mathbf n$ is a real right-handed orthonormal triad. Then $k\cdot k=\bar k\cdot\bar k=0$, $k\cdot\bar k=2\kappa^2$, and both null vectors are orthogonal to $\epsilon_\lambda$. The derivatives are $\partial_\mu u=-ik_\mu u$, so $\partial_0u=-i\kappa u$ and $\partial_ju=+i\kappa n^ju$. The three scalars obey the wave equation, so

$$B=\sum_{\mathbf k}N\kappa\,(b\,u+b^\dagger u^*),\qquad c=\sum_{\mathbf k}N(c_{\mathbf k}u+c^\dagger_{\mathbf k}u^*),\qquad\bar c=\sum_{\mathbf k}N(\bar c_{\mathbf k}u+\bar c^{\,\dagger}_{\mathbf k}u^*).\tag{19}$$

The factor $\kappa$ makes $b$ dimensionless. The label $\mathbf k$ is dropped where no confusion arises.

The source in $\Box A_\mu=(1-\xi)\partial_\mu B$ is itself a solution of the wave equation, so the particular solution is secular. From $\partial_0^2(x^0u)=-2i\kappa u-\kappa^2x^0u$ and $-\nabla^2(x^0u)=\kappa^2x^0u$ follows $\Box(\tfrac i2x^0u)=\kappa u$. The field $A^{(1)}_\mu=\tfrac i2(1-\xi)\,b\,\partial_\mu(x^0u)$ therefore satisfies $\Box A^{(1)}_\mu=(1-\xi)\partial_\mu(\kappa bu)$ as required, and its divergence is $(1-\xi)\kappa bu$. The total divergence must be $-\xi\kappa bu$, so the remaining part $\alpha_\mu u$, which solves the homogeneous equation, must have $-ik\cdot\alpha=-\kappa b$. Expanded in the basis $\epsilon_1,\epsilon_2,k,\bar k$, only the $\bar k$ component contributes to $k\cdot\alpha$: writing it as $w\bar k_\mu$, $-2i\kappa^2w=-\kappa b$ gives $w=-ib/2\kappa$. The other three components are free. Naming them,

$$A_\mu=\sum_{\mathbf k}N\Big\{\sum_\lambda\epsilon_{\lambda\mu}a_\lambda u+(\tilde a+\varrho b)\frac{\partial_\mu u}{\kappa}-\frac i2\frac{\bar k_\mu}{\kappa}\,b\,u+\frac i2(1-\xi)\,b\,\partial_\mu(x^0u)+\text{h.c.}\Big\}.\tag{20}$$

The real constant $\varrho$ only shifts the definition of $\tilde a$ and is chosen next. At $x^0=0$ one has $\partial_0(x^0u)=u$, $\partial_j(x^0u)=0$ and $\bar k_j=+\kappa n^j$, so the coefficient of $Nu$ in $A_0$ is $-i\tilde a-i(\varrho+\xi/2)b$ and that in $n^jA_j$ is $i\tilde a+i(\varrho-\tfrac12)b$. The two coefficients of $b$ coincide when

$$\varrho=\frac{1-\xi}4,\qquad\text{and both equal }-i\sigma,\qquad\sigma=\frac{1+\xi}4 .\tag{21}$$

In $\pi^j=F_{0j}$ the gradient terms drop out. The transverse term gives $(-i\kappa)(-\epsilon^j_\lambda)a_\lambda$, and the $\bar k$ term gives $-(ib/2\kappa)(-i\kappa\cdot\kappa n^j-i\kappa n^j\cdot\kappa)=-\kappa n^jb$.

The BRST charge has been constructed and shown to be conserved and nilpotent, and the free fields have been expanded in modes for arbitrary $\xi$. It remains to find the brackets of the mode operators, write $Q$ and $H$ in terms of them, and determine the one-particle cohomology.
